# Charge collection from the dark carrier profile: Donolato's reciprocity theorem

Let $f_c(\mathbf r)$ be the probability that a minority carrier generated at $\mathbf r$ reaches the junction at short circuit. The theorem states that $f_c$ can be obtained without light. It equals the excess minority density under a dark bias $V$, divided by the local equilibrium density and by $e^{qV/kT}-1$. This page derives the theorem for a p-type base, then applies it to a GaAs base with graded doping.

## Premises and conventions

The base occupies a volume $\Omega$ with outward unit normal $\boldsymbol\nu$. Its boundary has two parts: the edge $\Sigma_j$ of the depletion region, and the remaining surface $\Sigma_b$. Electrons are the minority carriers, with density $n$ and dark equilibrium density $n_0(\mathbf r)$. The charge $q$ is positive, and $\boldsymbol\Gamma$ is the electron particle flux.

1. Electrons are non-degenerate: $n=N_c\,e^{(E_{Fn}-E_c)/kT}$. The temperature $T$ is uniform.
2. Injection is low. The hole quasi-Fermi level $E_{Fp}$ is uniform in $\Omega$, and $E_c-E_{Fp}$ keeps its equilibrium value at each point.
3. Transport obeys $\boldsymbol\Gamma=-(\mu n/q)\nabla E_{Fn}$, with the Einstein relation $D=\mu kT/q$.
4. Net recombination is linear: $(n-n_0)/\tau$ per volume in the bulk, and $S(n-n_0)$ per area on $\Sigma_b$.
5. At $\Sigma_j$ the quasi-Fermi levels are split by the junction voltage, $E_{Fn}-E_{Fp}=qV$. The position of $\Sigma_j$ is taken to be the same in the dark and under light.
6. The generation rate $G(\mathbf r)$ is prescribed, and the state is steady.

The quantities $n_0$, $D$, $\tau$ and $S$ may depend on position. The first three are positive and $S\ge 0$. All functions are smooth enough for the divergence theorem.

## Step 1: a variable that absorbs the grading

Define the normalised excess density

$$u=\frac{n-n_0}{n_0}.$$

Premises 1 and 2 give $n/n_0=e^{(E_{Fn}-E_{Fp})/kT}$. Since $E_{Fp}$ is uniform,

$$\nabla u=\nabla\frac{n}{n_0}=\frac{n}{n_0}\,\frac{\nabla E_{Fn}}{kT}.$$

Solving for $n\nabla E_{Fn}$ and inserting it into premise 3 yields

$$\boldsymbol\Gamma=-D\,n_0\nabla u .$$

Drift and diffusion are now one term. A doping gradient and a composition gradient, as in graded AlGaAs, both enter through $n_0(\mathbf r)$, and a varying mobility enters through $D(\mathbf r)$.

Particle balance, $\nabla\cdot\boldsymbol\Gamma=G-(n-n_0)/\tau$, becomes

$$\mathcal L u\equiv-\nabla\cdot(Dn_0\nabla u)+\frac{n_0}{\tau}u=G .$$

The boundary conditions are

$$u=e^{qV/kT}-1\ \text{ on }\Sigma_j,\qquad \boldsymbol\Gamma\cdot\boldsymbol\nu=S\,n_0u\ \text{ on }\Sigma_b .$$

The value on $\Sigma_j$ is uniform even if the doping varies along the junction.

## Step 2: the symmetric form

Let $u$ satisfy the condition on $\Sigma_b$, let $\boldsymbol\Gamma_u=-Dn_0\nabla u$, and let $v$ be any test function. The product rule gives

$$v\,\nabla\cdot\boldsymbol\Gamma_u=\nabla\cdot(v\boldsymbol\Gamma_u)-\nabla v\cdot\boldsymbol\Gamma_u .$$

Integrate over $\Omega$, apply the divergence theorem, and insert $S n_0u$ for the normal flux on $\Sigma_b$:

$$\int_\Omega v\,\mathcal Lu\,dV=\mathcal A(v,u)+\int_{\Sigma_j}v\,\boldsymbol\Gamma_u\cdot\boldsymbol\nu\,dA, \tag{1}$$

$$\mathcal A(v,u)=\int_\Omega\Big(Dn_0\nabla v\cdot\nabla u+\frac{n_0}{\tau}vu\Big)dV+\int_{\Sigma_b}S\,n_0\,vu\,dA .$$

Exchanging $v$ and $u$ leaves $\mathcal A$ unchanged. This is the self-adjointness that the theorem needs. It belongs to the operator acting on $u$, with weight $n_0$ inside the derivatives.

## Step 3: the dark problem

Define $f$ by

$$\mathcal Lf=0,\qquad f=1\text{ on }\Sigma_j,\qquad -Dn_0\nabla f\cdot\boldsymbol\nu=Sn_0f\text{ on }\Sigma_b .$$

In the dark, $G=0$. The problem is linear, so the function $(e^{qV/kT}-1)f$ satisfies the equation and both boundary conditions at bias $V$. The solution is unique. Indeed, the difference $d$ of two solutions vanishes on $\Sigma_j$ and has $\mathcal Ld=0$, so (1) with $v=u=d$ gives $\mathcal A(d,d)=0$. Each term of $\mathcal A(d,d)$ is non-negative and $n_0/\tau>0$, hence $d=0$. Therefore, for $V\neq0$,

$$f(\mathbf r)=\frac{[n(\mathbf r)-n_0(\mathbf r)]_{\rm dark}/n_0(\mathbf r)}{e^{qV/kT}-1}. \tag{2}$$

The right-hand side does not depend on $V$ within the premises.

The values of $f$ lie between 0 and 1. To see this, take $g=\min(f,0)$, which vanishes on $\Sigma_j$. Equation (1) with $v=g$, $u=f$ gives $\mathcal A(g,f)=0$. Here $\nabla g\cdot\nabla f=|\nabla g|^2$ and $gf=g^2$, so $g=0$ and $f\ge0$. Next take $g=\max(f-1,0)$, which also vanishes on $\Sigma_j$. Now $\nabla g\cdot\nabla f=|\nabla g|^2$ and $gf\ge g^2$, so again $g=0$, and $f\le1$.

## Step 4: reciprocity

Now illuminate the base at $V=0$. The solution $u$ satisfies $\mathcal Lu=G$, $u=0$ on $\Sigma_j$, and the condition on $\Sigma_b$. The collected electron rate is

$$C=\int_{\Sigma_j}\boldsymbol\Gamma_u\cdot\boldsymbol\nu\,dA .$$

Use (1) twice.

- With $v=f$ and the illuminated $u$, the factor $f=1$ on $\Sigma_j$ gives $\int_\Omega fG\,dV=\mathcal A(f,u)+C$.
- With the roles exchanged, $\mathcal Lf=0$ and $u=0$ on $\Sigma_j$ give $0=\mathcal A(u,f)$.

Since $\mathcal A(f,u)=\mathcal A(u,f)=0$,

$$C=\int_\Omega G(\mathbf r)f(\mathbf r)\,dV . \tag{3}$$

To read off the meaning of $f$, concentrate $G$ in a small ball around $\mathbf r_0$. The collected fraction is then the average of $f$ over the ball, which tends to $f(\mathbf r_0)$ as the ball shrinks. So $f=f_c$, the collection probability. Counting the photocurrent as positive, the base contributes

$$I_{sc}=q\int_\Omega G\,f_c\,dV .$$

No symmetry of $\Omega$ and no particular doping profile was used. Photocurrent generated outside $\Omega$ is to be added separately.

**Corollary for the dark current.** Put $v=1$ and $u=f$ in (1). The electron rate injected through $\Sigma_j$ per unit of $e^{qV/kT}-1$ is

$$-\int_{\Sigma_j}\boldsymbol\Gamma_f\cdot\boldsymbol\nu\,dA=\int_\Omega\frac{n_0f_c}{\tau}dV+\int_{\Sigma_b}S\,n_0f_c\,dA .$$

Multiplied by $q$, this is the base part of the saturation current. The same function $f_c$ therefore fixes both currents.

## Step 5: a base with exponentially graded doping

Let $x$ run from the junction edge, $x=0$, to the back surface, $x=W$. Take full ionisation, non-degenerate holes and a uniform intrinsic density $n_i$, with

$$N_A(x)=N_A(0)\,e^{x/\ell},\qquad n_0(x)=\frac{n_i^2}{N_A(x)}=n_0(0)\,e^{-x/\ell}.$$

Zero hole current in equilibrium requires the field $\mathcal E=(kT/q)\,d\ln N_A/dx=kT/(q\ell)$. It points towards $+x$, so it drives electrons towards the junction.

For uniform $D$ and $\tau$, write $L=\sqrt{D\tau}$ and $s=S/D$. Dividing $\mathcal Lf_c=0$ by $-Dn_0$ gives

$$f_c''-\frac{f_c'}{\ell}-\frac{f_c}{L^2}=0,\qquad f_c(0)=1,\qquad f_c'(W)=-s f_c(W).$$

The trial function $e^{\lambda x}$ solves the equation for

$$\lambda_\pm=\frac1{2\ell}\pm\sqrt{\frac1{4\ell^2}+\frac1{L^2}} .$$

Set $f_c=A_+e^{\lambda_+x}+A_-e^{\lambda_-x}$. The boundary conditions read $A_++A_-=1$ and $(\lambda_++s)A_+e^{\lambda_+W}+(\lambda_-+s)A_-e^{\lambda_-W}=0$. Their solution is

$$A_+=-\frac{(\lambda_-+s)e^{\lambda_-W}}{\Delta},\qquad A_-=\frac{(\lambda_++s)e^{\lambda_+W}}{\Delta},$$

$$\Delta=(\lambda_++s)e^{\lambda_+W}-(\lambda_-+s)e^{\lambda_-W}.$$

Let a photon flux $\Phi$ enter the base at $x=0$. With uniform absorption coefficient $\alpha$, one electron–hole pair per absorbed photon and no reflection at the back, $G=\alpha\Phi e^{-\alpha x}$. By (3), the collected electrons per entering photon are

$$\eta=\int_0^W\alpha e^{-\alpha x}f_c\,dx=\alpha\sum_{i=\pm}A_i\,\frac{1-e^{-(\alpha-\lambda_i)W}}{\alpha-\lambda_i},\qquad \alpha\ne\lambda_\pm, \tag{4}$$

and the current density is $J_{sc}=q\Phi\eta$.

## Step 6: check by solving the illuminated problem

The same $\eta$ must follow without reciprocity. Let $w=n-n_0=n_0u$ at short circuit. Since $n_0u'=w'+w/\ell$, the balance equation is

$$-D\Big(w''+\frac{w'}{\ell}\Big)+\frac{w}{\tau}=\alpha\Phi e^{-\alpha x},$$

with $w(0)=0$ and $w'(W)+(1/\ell+s)w(W)=0$. The homogeneous exponents are $-\lambda_\pm$, so

$$w=Pe^{-\alpha x}+B_+e^{-\lambda_+x}+B_-e^{-\lambda_-x},\qquad P=-\frac{\alpha\Phi}{D(\alpha-\lambda_+)(\alpha-\lambda_-)} .$$

The first boundary condition gives $B_+=-P-B_-$. With $\lambda_++\lambda_-=1/\ell$, the second gives

$$B_-=P\,\frac{(\lambda_-+s)e^{-\lambda_+W}-(1/\ell+s-\alpha)e^{-\alpha W}}{(\lambda_++s)e^{-\lambda_-W}-(\lambda_-+s)e^{-\lambda_+W}} .$$

The flux into the junction is $Dw'(0)=-D(\alpha P+\lambda_+B_++\lambda_-B_-)$. For the values below, this route gives $Dw'(0)/\Phi=$ 0.80947, and (4) gives $\eta=$ 0.80947.

## Numerical illustration: graded-doping GaAs base

Consider a model GaAs base at 300 K with $W=$ 3000 nm. Its acceptor density rises from 10¹⁷ cm⁻³ at the junction edge to 10¹⁸ cm⁻³ at the back. The assumed transport parameters are $D=$ 50 cm²/s, $\tau=$ 2 × 10⁻⁹ s and $S=$ 10⁶ cm/s.

Monochromatic light with photon energy 1.5 eV enters the base with an irradiance of 100 W/m². The photon energy lies above the GaAs gap of 1.42 eV (compiled value at 300 K, listed by Dahvyd Wing 2021). The absorption coefficient is assumed to be 10⁴ cm⁻¹.

**Lengths and field.** The grading length is $\ell=W/\ln[N_A(W)/N_A(0)]=$ 1300 nm, and the diffusion length is $L=$ 3160 nm. The built-in field is 198 V/cm.

**Collection.** The entering photon flux is $\Phi=$ 4.16 × 10¹⁶ cm⁻² s⁻¹. The table compares the graded base with a uniformly doped one, obtained from the same formulas for $\ell\to\infty$ with $D$, $\tau$, $S$ and $\alpha$ unchanged.

| Quantity | Graded | Uniform |
|---|---|---|
| $f_c(W)$ | 0.254 | 0.119 |
| $\eta$ | 0.809 | 0.680 |
| $J_{sc}$ from the base (A/m²) | 54.0 | 45.4 |

In this model the grading raises the collection probability at the back surface and the photocurrent.

**Local normalisation.** In the dark, the excess density at the back of the graded base, divided by that at the junction edge, is $f_c(W)\,n_0(W)/n_0(0)=$ 0.0254. The collection probability there is 0.254. Reading the first ratio as a probability would understate collection by the doping ratio $N_A(W)/N_A(0)=$ 10.0, which is why (2) divides by $n_0$ at the same point.

**Low injection.** The largest value of $w$ in the illuminated graded base is 2.40 × 10¹⁰ cm⁻³. Divided by the lowest acceptor density, this is 2.40 × 10⁻⁷, so the excess density stays far below the doping, as low injection requires.